# Dopant count and fluctuation under a 10 nm contact, with corrections: a numerical check

```python
# RESULT UNDER TEST: a fixed layer 2.5 nm deep under a 10 nm square contact,
# doped at 1e20 cm^-3, holds N = n*L^2*W = 25 donors on average, with a
# Poisson relative fluctuation 1/sqrt(N) = 20 percent.
# n: donor density, L: contact side, W: depletion depth, psi: band bending,
# zeta: Fermi level above the bulk conduction-band edge, eps: permittivity.
# Lengths are in nm and potentials in V unless a name says otherwise.
# Corrections tested: self-adjusting depth, soft electron edge, edge fringing.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.stats import binom, poisson

rng = np.random.default_rng(12345)
q = const.e
density_cm3 = 1e20
density = density_cm3 * 1e6 * 1e-27       # donors per nm^3
side, depth = 10.0, 2.5
eps_r, mass_dos, mass_tunnel, lattice = 11.7, 1.08, 0.19, 0.543
eps = eps_r * const.epsilon_0
temperature = 300.0

# Mean count and Poisson fluctuation
volume = side**2 * depth
mean_count = density * volume
relative_sd = 1 / np.sqrt(mean_count)
spacing = density**(-1 / 3)

# Independent road: scatter donors in a large box, then count small cells
box_side, box_depth = 200.0, 10.0
box_donors = round(density * box_side**2 * box_depth)
edges = np.linspace(0, box_side, round(box_side / side) + 1)
samples = []
for _ in range(50):
    xyz = rng.random((box_donors, 3)) * [box_side, box_side, box_depth]
    shallow = xyz[xyz[:, 2] < depth]
    cells = np.histogram2d(shallow[:, 0], shallow[:, 1], bins=[edges, edges])[0]
    samples.append(cells.ravel())
samples = np.concatenate(samples)
# Tolerances are several standard errors of the random sample.
assert abs(samples.mean() - mean_count) < 0.15
assert abs(samples.std() - np.sqrt(mean_count)) < 0.12

# Donors on diamond-lattice sites: binomial law against Poisson law
sites = round(8 / lattice**3 * volume)
occupancy = mean_count / sites
binomial_sd = np.sqrt(sites * occupancy * (1 - occupancy))
counts = np.arange(0, 101)
distance = 0.5 * np.abs(binom.pmf(counts, sites, occupancy)
                        - poisson.pmf(counts, mean_count)).sum()
assert distance < occupancy
prob_within = poisson.cdf(30, mean_count) - poisson.cdf(19, mean_count)
prob_low = poisson.cdf(15, mean_count)

# Depletion electrostatics; curvature = q*n/eps in V/nm^2
curvature = q * density * 1e27 / eps * 1e-18
bending = curvature * depth**2 / 2


def depletion_width(psi):
    return np.sqrt(2 * psi / curvature)


# Normalised Fermi-Dirac integrals by quadrature, with x = t^2
t_grid = np.linspace(0, 8, 3001)


def fermi_integral(order, eta):
    eta = np.atleast_1d(eta)[:, None]
    integrand = 2 * t_grid**(2 * order + 1) / (1 + np.exp(t_grid**2 - eta))
    return trapezoid(integrand, t_grid, axis=1) / gamma(order + 1)


polylog_value = float(mp.re(-mp.polylog(1.5, -mp.exp(2))))
assert abs(fermi_integral(0.5, 2.0)[0] / polylog_value - 1) < 1e-5


def bulk_fermi_level(temp):
    thermal_energy = const.k * temp
    band_density = 2 * (2 * np.pi * mass_dos * const.m_e * thermal_energy
                        / const.h**2)**1.5 * 1e-27
    eta = brentq(lambda s: band_density * fermi_integral(0.5, s)[0] - density,
                 -5, 15)
    return eta, eta * thermal_energy / q, band_density


eta_bulk, zeta, band_density = bulk_fermi_level(temperature)
thermal_voltage = const.k * temperature / q
barrier = bending - zeta
width_low = depletion_width(0.3 + zeta)
width_high = depletion_width(0.6 + zeta)
zeta_hot = bulk_fermi_level(400.0)[1]
width_hot = depletion_width(barrier + zeta_hot)

# Soft electron edge: pressure formula against a solved potential profile
pressure_voltage = (thermal_voltage * fermi_integral(1.5, eta_bulk)[0]
                    / fermi_integral(0.5, eta_bulk)[0])
soft_width = depletion_width(bending - pressure_voltage)
v_table = np.linspace(-0.1, 0.7, 801)
electron_fraction = CubicSpline(v_table, band_density / density
    * fermi_integral(0.5, eta_bulk - v_table / thermal_voltage))
z_mesh = np.linspace(0, 12, 500)
guess = np.array([bending * np.clip(1 - z_mesh / depth, 0, None)**2,
                  -curvature * np.clip(depth - z_mesh, 0, None)])
profile = solve_bvp(
    lambda z, y: np.array([y[1], curvature * (1 - electron_fraction(y[0]))]),
    lambda left, right: np.array([left[0] - bending, right[0]]),
    z_mesh, guess, tol=1e-6, max_nodes=20000)
assert profile.success
z_fine = np.linspace(0, 12, 10001)
solved_width = trapezoid(1 - electron_fraction(profile.sol(z_fine)[0]), z_fine)
assert abs(solved_width / soft_width - 1) < 2e-3


# Random donors under fixed band bending: a planar layer, without fringing
# at the contact edges, chooses its own depth
def adjusted_layer(area, trials, donors):
    gaps = rng.exponential(1 / (density * area), (trials, donors))
    z = np.cumsum(gaps, axis=1)
    moment = np.cumsum(z, axis=1)
    target = eps * bending * area * 1e-9 / q
    assert moment[:, -1].min() > target
    last = np.argmax(moment >= target, axis=1)
    rows = np.arange(trials)
    edge = z[rows, last]
    before = moment[rows, last] - edge
    charge = last + (target - before) / edge
    return charge, edge


large_area = 16 * side**2
large_charge, large_edge = adjusted_layer(large_area, 5000, 1000)
large_law = 1 / np.sqrt(3 * density * large_area * depth)
# Five percent allows for sampling error and the finite number of donors.
assert abs(large_charge.std() / large_charge.mean() / large_law - 1) < 0.05
assert abs(large_edge.std() / large_edge.mean() / large_law - 1) < 0.05
small_charge, small_edge = adjusted_layer(side**2, 20000, 100)
adjusted_law = 1 / np.sqrt(3 * mean_count)
charge_sd = small_charge.std() / small_charge.mean()
edge_sd = small_edge.std() / small_edge.mean()


# Three-dimensional depletion, one quarter of the contact by symmetry.
# The potential obeys Laplacian(v) = curvature where v > 0, and v >= 0.
def depleted_volume(half_side, step, psi, sweeps=400):
    nx, nz = round(8 / step), round(3 / step) + 1
    x = (np.arange(nx) + 0.5) * step
    contact = (x[:, None] < half_side) & (x[None, :] < half_side)
    v = np.zeros((nx, nx, nz))
    v[contact, 0] = psi
    free = np.ones(v.shape, bool)
    free[contact, 0] = False
    parity = np.indices(v.shape).sum(axis=0) % 2
    masks = [free & (parity == colour) for colour in (0, 1)]
    for _ in range(sweeps):
        for mask in masks:
            p = np.pad(v, ((1, 1), (1, 1), (0, 0)), mode="edge")
            near = (p[2:, 1:-1] + p[:-2, 1:-1]
                    + p[1:-1, 2:] + p[1:-1, :-2])
            near[:, :, 1:-1] += v[:, :, 2:] + v[:, :, :-2]
            near[:, :, 0] += 2 * v[:, :, 1]
            near[:, :, -1] += v[:, :, -2]
            wanted = (near - curvature * step**2) / 6
            v = np.where(mask, np.maximum(0, v + 1.7 * (wanted - v)), v)
    down = (psi - v[:, :, 1][contact]).sum() * step
    rim = contact[:-1] & ~contact[1:]
    sideways = 2 * (v[:-1, :, 0] - v[1:, :, 0])[rim].sum() * step / 2
    quarter = (down + sideways) / curvature + contact.sum() * step**3 / 2
    return 4 * quarter


# A contact covering the whole surface must recover the planar width law.
for test_bending in (0.3, bending):
    planar = depleted_volume(100, 0.25, test_bending) / (4 * 8**2)
    assert abs(planar / depletion_width(test_bending) - 1) < 0.01
coarse_volume = depleted_volume(side / 2, 0.25, bending)
fringe_volume = depleted_volume(side / 2, 0.125, bending)
assert abs(coarse_volume / fringe_volume - 1) < 0.04
reach_volume = volume + np.pi * side * depth**2 + 2 * np.pi * depth**3 / 3
assert volume < fringe_volume < reach_volume
fringe_count = density * fringe_volume

# WKB tunnelling at the Fermi level, with and without the image force, for a
# sharp-edged barrier at fixed band bending and fixed bulk Fermi level
wave_factor = np.sqrt(2 * mass_tunnel * const.m_e * q) / const.hbar * 1e-9
image_strength = q / (16 * np.pi * eps) * 1e9


def tunnel_exponent(count, image):
    width = depth * np.sqrt(mean_count / count)
    z = np.linspace(1e-6, width, 40001)
    hill = bending * (1 - z / width)**2 - zeta
    if image:
        hill = hill - image_strength / z
    return 2 * wave_factor * trapezoid(np.sqrt(np.clip(hill, 0, None)), z)


closed_exponent = wave_factor * depth * (np.sqrt(barrier)
    - zeta / np.sqrt(bending) * np.arccosh(np.sqrt(bending / zeta)))
plain = [tunnel_exponent(c, False) for c in (20, 25, 30)]
imaged = [tunnel_exponent(c, True) for c in (20, 25, 30)]
assert abs(plain[1] / closed_exponent - 1) < 1e-3
assert imaged[1] < plain[1]
peak_field = 2 * bending / depth           # V/nm; 1 V/nm = 10 MV/cm
z_image = np.linspace(0.01, depth, 50001)
image_top = (bending * (1 - z_image / depth)**2
             - image_strength / z_image).max() - zeta

# Scaling cases
large_contact_count = density * (2 * side)**2 * depth
half_density = density / 2
half_width = np.sqrt(2 * eps * bending / (q * half_density * 1e27)) * 1e9
half_count = half_density * side**2 * half_width


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Donor density: {density_cm3:.1e} cm^-3")
show("Donor density", density, "nm^-3")
show("Contact side", side, "nm", 1)
show("Layer depth", depth, "nm", 1)
show("Layer volume", volume, "nm^3", 1)
show("Mean donor count", mean_count, "", 2)
show("Poisson standard deviation", np.sqrt(mean_count), "donors", 2)
show("Relative fluctuation", 100 * relative_sd, "percent", 1)
show("Mean donor spacing", spacing, "nm", 2)
show("Random-box mean count", samples.mean(), "", 2)
show("Random-box standard deviation", samples.std(), "donors", 2)
show("Probability of 20 to 30 donors", prob_within)
show("Probability of 15 or fewer donors", prob_low, "", 4)
print(f"Lattice sites in layer: {sites}")
show("Site occupancy", 100 * occupancy, "percent", 3)
show("Binomial standard deviation", binomial_sd, "donors", 3)
show("Relative permittivity", eps_r, "", 1)
show("Density-of-states mass", mass_dos, "electron masses", 2)
show("Tunnelling mass", mass_tunnel, "electron masses", 2)
show("Lattice constant", lattice, "nm")
show("Temperature", temperature, "K", 0)
show("Band bending for the layer", bending, "V")
show("Fermi level above band edge", zeta, "eV")
show("Implied barrier", barrier, "eV")
show("Width for 0.3 eV barrier", width_low, "nm", 2)
show("Count for 0.3 eV barrier", density * side**2 * width_low, "", 1)
show("Width for 0.6 eV barrier", width_high, "nm", 2)
show("Count for 0.6 eV barrier", density * side**2 * width_high, "", 1)
show("Width at 400 K, same barrier", width_hot, "nm", 2)
show("Electron pressure divided by q n", pressure_voltage, "V")
show("Soft-edge width, formula", soft_width, "nm")
show("Soft-edge width, solved profile", solved_width, "nm")
show("Soft-edge uncovered charge", density * side**2 * soft_width, "q", 1)
show("Adjusted planar layer spread, law", 100 * adjusted_law, "percent", 1)
show("Adjusted planar charge spread, random donors", 100 * charge_sd, "percent", 1)
show("Adjusted planar depth spread, random donors", 100 * edge_sd, "percent", 1)
show("Uncovered charge with fringing", fringe_count, "q", 1)
show("Fringing charge, coarse grid", density * coarse_volume, "q", 1)
show("Fringing upper bound", density * reach_volume, "q", 1)
show("Fixed-volume spread with fringing", 100 / np.sqrt(fringe_count),
     "percent", 1)
show("Count under 20 nm contact", large_contact_count, "", 1)
show("Spread under 20 nm contact", 100 / np.sqrt(large_contact_count),
     "percent", 1)
show("Width at half activation, same bending", half_width, "nm", 2)
show("Active count at half activation", half_count, "", 1)
show("Spread at half activation", 100 / np.sqrt(half_count), "percent", 1)
show("Peak field", 10 * peak_field, "MV/cm", 2)
show("Barrier top with image force", image_top, "eV")
for count, exponent, image_exponent in zip((20, 25, 30), plain, imaged):
    print(f"Tunnel exponent at {count} donors: {exponent:.2f} plain, "
          f"{image_exponent:.2f} with image force")
show("Transmission ratio 30 to 20, plain", np.exp(plain[0] - plain[2]), "", 2)
show("Transmission ratio 30 to 20, image", np.exp(imaged[0] - imaged[2]), "", 2)
print("success")
```

Running it gives:

```
Donor density: 1.0e+20 cm^-3
Donor density: 0.100 nm^-3
Contact side: 10.0 nm
Layer depth: 2.5 nm
Layer volume: 250.0 nm^3
Mean donor count: 25.00
Poisson standard deviation: 5.00 donors
Relative fluctuation: 20.0 percent
Mean donor spacing: 2.15 nm
Random-box mean count: 25.02
Random-box standard deviation: 5.01 donors
Probability of 20 to 30 donors: 0.730
Probability of 15 or fewer donors: 0.0223
Lattice sites in layer: 12492
Site occupancy: 0.200 percent
Binomial standard deviation: 4.995 donors
Relative permittivity: 11.7
Density-of-states mass: 1.08 electron masses
Tunnelling mass: 0.19 electron masses
Lattice constant: 0.543 nm
Temperature: 300 K
Band bending for the layer: 0.483 V
Fermi level above band edge: 0.064 eV
Implied barrier: 0.420 eV
Width for 0.3 eV barrier: 2.17 nm
Count for 0.3 eV barrier: 21.7
Width for 0.6 eV barrier: 2.93 nm
Count for 0.6 eV barrier: 29.3
Width at 400 K, same barrier: 2.48 nm
Electron pressure divided by q n: 0.041 V
Soft-edge width, formula: 2.391 nm
Soft-edge width, solved profile: 2.391 nm
Soft-edge uncovered charge: 23.9 q
Adjusted planar layer spread, law: 11.5 percent
Adjusted planar charge spread, random donors: 11.5 percent
Adjusted planar depth spread, random donors: 11.7 percent
Uncovered charge with fringing: 32.8 q
Fringing charge, coarse grid: 32.6 q
Fringing upper bound: 47.9 q
Fixed-volume spread with fringing: 17.5 percent
Count under 20 nm contact: 100.0
Spread under 20 nm contact: 10.0 percent
Width at half activation, same bending: 3.54 nm
Active count at half activation: 17.7
Spread at half activation: 23.8 percent
Peak field: 3.87 MV/cm
Barrier top with image force: 0.208 eV
Tunnel exponent at 20 donors: 3.09 plain, 2.28 with image force
Tunnel exponent at 25 donors: 2.76 plain, 1.96 with image force
Tunnel exponent at 30 donors: 2.52 plain, 1.73 with image force
Transmission ratio 30 to 20, plain: 1.76
Transmission ratio 30 to 20, image: 1.73
success
```
